**Decimation of a periodic lead: decay of the coupling and step counts**

The program tests how the coupling blocks $\alpha_N$ and $\beta_N$ of Lopez-Sancho decimation shrink after $N$ steps, when they join cells $M=2^N$ apart. The matrices $T$ and $S$ carry decaying solutions one cell to the right and left, $\kappa$ is the decay constant and $\eta$ the broadening. On two general complex leads, one with a singular coupling block, it asserts the closed formulas for both couplings and for the missing surface term, using an independent quadratic eigenproblem, and compares the surface function with a directly inverted eight-cell slab. It also asserts the decay laws in the band and near a parabolic edge against finite differences of the bands, and the behaviour of a single chain without broadening. For a three-site strip with $\eta=10^{-6}$ eV, the output shows 7 steps at 0.1 eV below the first subband edge, 15 at the edge and 26 at 1 eV above it. Around the second subband edge the count stays at 26, because the open first subband decays more slowly than the new one.

## Numerical check

```python
"""Lopez-Sancho decimation of a periodic semi-infinite lead.
Result under test: after N steps, with M = 2**N, the coupling blocks are
  beta_N  = inv(G00) T^M inv(1 - S^M T^M),
  alpha_N = inv(G00) S^M inv(1 - T^M S^M),
and the surface block still lacks alpha_N T^M.
h0: cell block; h1: coupling from cell n to n+1; z = E + i*eta.
T, S: matrices carrying decaying solutions one cell right, left.
G00: cell-diagonal bulk Green function.
kappa: decay constant per cell, -ln|lambda| of a Bloch factor lambda.
Consequence: fast convergence in a gap, slower at its edge,
slowest for propagating states well inside the band at fixed eta."""
import numpy as np
from scipy.linalg import eig
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants, angstrom

inv = np.linalg.inv
mpow = np.linalg.matrix_power


def norm(matrix):
    return np.linalg.norm(matrix, 2)


def decimate(h0, h1, z, steps):
    """Return (alpha, beta, surface block) for 0..steps decimations."""
    one = np.eye(len(h0))
    alpha = h1.astype(complex)
    beta = h1.conj().T.astype(complex)
    bulk = h0.astype(complex)
    surface = bulk.copy()
    history = [(alpha, beta, surface)]
    for _ in range(steps):
        g = inv(z * one - bulk)
        agb = alpha @ g @ beta
        bga = beta @ g @ alpha
        surface = surface + agb
        bulk = bulk + agb + bga
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        history.append((alpha, beta, surface))
    return history


def count_steps(h0, h1, z, tol, limit=45):
    for n, (alpha, beta, _) in enumerate(decimate(h0, h1, z, limit)):
        if max(norm(alpha), norm(beta)) < tol:
            return n
    raise RuntimeError("decimation did not converge")


def bloch_factors(h0, h1, z):
    """Quadratic eigenproblem, sorted by modulus."""
    n = len(h0)
    one, zero = np.eye(n), np.zeros((n, n))
    left = np.block([[zero, one], [-h1.conj().T, z * one - h0]])
    right = np.block([[one, zero], [zero, h1]])
    values, vectors = eig(left, right)
    order = np.argsort(np.abs(values))
    return values[order], vectors[:n, order]


def transfer(h0, h1, z):
    n = len(h0)
    values, vectors = bloch_factors(h0, h1, z)
    assert abs(values[n - 1]) < 1 < abs(values[n])
    u = vectors[:, :n]
    return u @ np.diag(values[:n]) @ inv(u)


# General complex leads, the second with a singular coupling block
rng = np.random.default_rng(7)
size = 3
one = np.eye(size)
raw = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
lead_h0 = (raw + raw.conj().T) / 2
lead_h1 = 0.5 * (rng.normal(size=(size, size))
                 + 1j * rng.normal(size=(size, size)))
singular_h1 = lead_h1.copy()
singular_h1[:, 2] = 0
z_test = 0.2 + 0.05j
for h1 in (lead_h1, singular_h1):
    h1d = h1.conj().T
    T = transfer(lead_h0, h1, z_test)
    S = transfer(lead_h0, h1d, z_test)
    g00_inv = z_test * one - lead_h0 - h1 @ T - h1d @ S
    history = decimate(lead_h0, h1, z_test, 8)
    for n in range(6):
        TM, SM = mpow(T, 2**n), mpow(S, 2**n)
        alpha, beta, surface = history[n]
        beta_law = g00_inv @ TM @ inv(one - SM @ TM)
        alpha_law = g00_inv @ SM @ inv(one - TM @ SM)
        assert norm(beta - beta_law) < 1e-8 * norm(beta)
        assert norm(alpha - alpha_law) < 1e-8 * norm(alpha)
        missing = lead_h0 + h1 @ T - surface
        assert norm(missing - alpha @ TM) < 1e-10
    # the exponent doubles at each step with the slowest Bloch factor
    rate = np.log(norm(history[8][1]) / norm(history[7][1])) / 128
    assert abs(rate - np.log(max(abs(np.linalg.eigvals(T))))) < 0.01
    # three decimations must reproduce a directly inverted 8-cell slab
    slab = (np.kron(np.eye(8), lead_h0) + np.kron(np.eye(8, k=1), h1)
            + np.kron(np.eye(8, k=-1), h1d))
    direct = inv(z_test * np.eye(8 * size) - slab)[:size, :size]
    assert np.allclose(direct, inv(z_test * one - history[3][2]),
                       rtol=1e-9, atol=1e-10)


def bands(k):
    hop = lead_h1 * np.exp(1j * k)
    return np.linalg.eigvalsh(lead_h0 + hop + hop.conj().T)


# Propagating states: kappa = eta/v, v from finite differences
k_test, eta_test, dk = 0.7, 1e-6, 1e-4
velocities = (bands(k_test + dk) - bands(k_test - dk)) / (2 * dk)
for energy, velocity in zip(bands(k_test), velocities):
    factors, _ = bloch_factors(lead_h0, lead_h1, energy + 1j * eta_test)
    nearest = factors[np.argmin(abs(factors - np.exp(1j * k_test)))]
    assert abs(-np.log(abs(nearest)) * velocity / eta_test - 1) < 1e-3

# Parabolic edge: effective-mass decay law on the general lead
grid = np.linspace(-np.pi, np.pi, 1001)
k_start = grid[np.argmin([bands(k)[0] for k in grid])]
best = minimize_scalar(lambda k: bands(k)[0], method="bounded",
                       bounds=(k_start - 0.02, k_start + 0.02),
                       options={"xatol": 1e-10})
h = 1e-3
curvature = (bands(best.x + h)[0] - 2 * best.fun
             + bands(best.x - h)[0]) / h**2
for delta in (-1e-5, 0.0, 1e-5):
    factors, _ = bloch_factors(lead_h0, lead_h1,
                               best.fun + delta + 1j * eta_test)
    kappa = min(abs(np.log(abs(factors))))
    law = np.sqrt((np.hypot(delta, eta_test) - delta) / curvature)
    # cubic band terms give a relative error of order sqrt(delta)
    assert abs(kappa / law - 1) < 0.05

# Single chain without broadening: edge halves, band never converges
site, hop = np.array([[0.0]]), np.array([[1.0]])
for n, (alpha, _, _) in enumerate(decimate(site, hop, 2.0, 12)):
    assert abs(abs(alpha[0, 0]) - 0.5**n) < 1e-12
k_band = np.arccos(0.35)
for n, (alpha, _, _) in enumerate(decimate(site, hop, 0.7, 18)):
    assert abs(alpha[0, 0]) > 0.999 * np.sin(k_band)
    if n <= 10:
        law = abs(np.sin(k_band) / np.sin(2**n * k_band))
        assert abs(abs(alpha[0, 0]) / law - 1) < 1e-6

# Worked example: hard-wall square-lattice strip
t, spacing, width, eta, tol = 1.0, 3.0, 3, 1e-6, 1e-10
h0 = 4 * t * np.eye(width) - t * (np.eye(width, k=1)
                                + np.eye(width, k=-1))
h1 = -t * np.eye(width)
transverse = np.linalg.eigvalsh(h0)
edges = transverse - 2 * t
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] / angstrom
mass = 1 / (2 * (t / hartree) * (spacing / bohr)**2)


def mode_exponents(z):
    """Complex theta of each mode; Bloch factor modulus exp(-Re theta)."""
    return np.arccosh((transverse - z) / (2 * t) + 0j)


def estimate(z):
    theta = mode_exponents(z)
    decay = abs(theta.real)
    start = abs(2 * t * np.sinh(theta))
    return max(np.log2(np.log(start / tol) / decay))


def checked_count(z):
    n = count_steps(h0, h1, z, tol)
    assert -0.02 <= n - estimate(z) < 1.02
    return n


print(f"hopping t = {t:.1f} eV, spacing a = {spacing:.1f} angstrom")
print(f"strip width = {width} sites, tolerance = {tol:.0e} eV")
print(f"broadening eta = {eta:.0e} eV unless listed")
print("subband edges (eV):", " ".join(f"{e:.4f}" for e in edges))
print(f"effective mass = {mass:.4f} electron masses")
print("d = E - first edge; kappa*a and length 1/kappa: slowest mode")
print("d (eV)  kappa*a  1/kappa (angstrom)  estimate  steps")
offsets = (-0.5, -0.1, -0.01, -0.001, 0.0, 0.01, 0.1, 1.0)
counts = []
for d in offsets:
    z = edges[0] + d + 1j * eta
    decay = min(abs(mode_exponents(z).real))
    factors, _ = bloch_factors(h0, h1, z)
    assert abs(min(abs(np.log(abs(factors)))) / decay - 1) < 1e-4
    counts.append(checked_count(z))
    print(f"{d:7.3f} {decay:.3e} {spacing / decay:.3e}"
          f" {estimate(z):6.2f} {counts[-1]:3d}")
assert all(a <= b for a, b in zip(counts, counts[1:]))
assert counts[0] < counts[4] < counts[-1]

print("Norms (eV): coupling and surface error at d=-0.1 eV,")
print("then coupling at d=-0.001 eV and at d=0")
print("N  coupling  surf.error  d=-0.001  d=0")
runs = [decimate(h0, h1, edges[0] + d + 1j * eta, 15)
        for d in (-0.1, -0.001, 0.0)]
T = transfer(h0, h1, edges[0] - 0.1 + 1j * eta)
for n in range(16):
    error = norm(h0 + h1 @ T - runs[0][n][2])
    print(f"{n:2d} {norm(runs[0][n][0]):.2e} {error:.2e}"
          f" {norm(runs[1][n][0]):.2e} {norm(runs[2][n][0]):.2e}")

print("Steps against eta: d=-0.1, d=0, d=1 eV")
table = []
for width_eta in (1e-2, 1e-4, 1e-6, 1e-8):
    row = [checked_count(edges[0] + d + 1j * width_eta)
           for d in (-0.1, 0.0, 1.0)]
    table.append(row)
    print(f"eta = {width_eta:.0e} eV: {row[0]:2d} {row[1]:2d} {row[2]:2d}")
rise = np.array(table[-1]) - np.array(table[0])
assert rise[0] == 0 and 8 <= rise[1] <= 11 and 19 <= rise[2] <= 21
print("rise in steps from largest to smallest eta:", *rise)

print("Steps around the second subband edge")
second = []
for d in (-0.01, 0.0, 0.01):
    second.append(checked_count(edges[1] + d + 1j * eta))
    print(f"E - second edge = {d:5.2f} eV: {second[-1]} steps")
assert max(second) - min(second) <= 1
assert min(second) > counts[4]
theta = mode_exponents(edges[1] + 1j * eta)
print(f"kappa*a there, open first mode: {abs(theta[0].real):.3e}")
print(f"kappa*a there, second mode: {abs(theta[1].real):.3e}")
assert abs(theta[0].real) < abs(theta[1].real)
print("PASS")
```

Printed output:

```
hopping t = 1.0 eV, spacing a = 3.0 angstrom
strip width = 3 sites, tolerance = 1e-10 eV
broadening eta = 1e-06 eV unless listed
subband edges (eV): 0.5858 2.0000 3.4142
effective mass = 0.4233 electron masses
d = E - first edge; kappa*a and length 1/kappa: slowest mode
d (eV)  kappa*a  1/kappa (angstrom)  estimate  steps
 -0.500 6.931e-01 4.328e+00   5.08   6
 -0.100 3.149e-01 9.526e+00   6.16   7
 -0.010 9.996e-02 3.001e+01   7.74   8
 -0.001 3.162e-02 9.487e+01   9.32  10
  0.000 7.071e-04 4.243e+03  14.54  15
  0.010 5.006e-06 5.992e+05  22.03  23
  0.100 1.601e-06 1.873e+06  23.75  24
  1.000 5.774e-07 5.196e+06  25.28  26
Norms (eV): coupling and surface error at d=-0.1 eV,
then coupling at d=-0.001 eV and at d=0
N  coupling  surf.error  d=-0.001  d=0
 0 1.00e+00 7.30e-01 1.00e+00 1.00e+00
 1 4.76e-01 2.54e-01 5.00e-01 5.00e-01
 2 1.98e-01 5.61e-02 2.49e-01 2.50e-01
 3 5.19e-02 4.18e-03 1.24e-01 1.25e-01
 4 4.15e-03 2.69e-05 5.99e-02 6.25e-02
 5 2.69e-05 1.13e-09 2.65e-02 3.12e-02
 6 1.13e-09 1.20e-15 8.51e-03 1.56e-02
 7 1.99e-18 1.20e-15 1.11e-03 7.81e-03
 8 6.21e-36 1.20e-15 1.93e-05 3.91e-03
 9 6.03e-71 1.20e-15 5.89e-09 1.95e-03
10 5.67e-141 1.20e-15 5.48e-16 9.71e-04
11 5.03e-281 1.20e-15 4.74e-30 4.46e-04
12 0.00e+00 1.20e-15 3.55e-58 1.11e-04
13 0.00e+00 1.20e-15 2.00e-114 6.10e-06
14 0.00e+00 1.20e-15 6.30e-227 1.86e-08
15 0.00e+00 1.20e-15 0.00e+00 1.73e-13
Steps against eta: d=-0.1, d=0, d=1 eV
eta = 1e-02 eV:  7  9 12
eta = 1e-04 eV:  7 12 19
eta = 1e-06 eV:  7 15 26
eta = 1e-08 eV:  7 18 32
rise in steps from largest to smallest eta: 0 9 20
Steps around the second subband edge
E - second edge = -0.01 eV: 26 steps
E - second edge =  0.00 eV: 26 steps
E - second edge =  0.01 eV: 26 steps
kappa*a there, open first mode: 5.229e-07
kappa*a there, second mode: 7.071e-04
PASS
```
